# Line tension and source perimeter from the spacing of a growth spiral

## Problem

A crystal face grows by a single spiral step of height $h$. The step turns around an inert circular source of radius $R$ and perimeter $P=2\pi R$, which carries a Burgers vector of one step. The driving force $\Delta\mu$ is the free energy gained per formula unit added, and $s$ is the crystal area that one formula unit occupies in the layer. Far from the source, successive turns are a distance $\lambda$ apart. The source stays the same while $\Delta\mu$ is varied:

| $x=1/\Delta\mu$ (1/eV) | $\lambda$ (nm) |
|---|---|
| 70 | 133.69 |
| 85 | 143.60 |
| 100 | 153.56 |
| 115 | 163.59 |
| 130 | 173.71 |

These spacings are computer data: an initially straight step was moved in time by the step law of part (a), with a line tension $\gamma$ and a perimeter withheld until the end. Each $\lambda$ is the speed of a straight step times the time of one turn. Take $s=0.044$ nm².

Assume that $\gamma$ is isotropic, that attachment at the step limits its speed, and that the step end slides freely on the rim with equal wall energies on its two sides.

(a) Find the critical radius $r_c$ and the law for the step speed.
(b) Reduce the steady spiral to a problem that fixes $\lambda$.
(c) Plot $\lambda$ against $x$. What do the slope and the intercept measure?
(d) Extract $\gamma$ and $P$, and compare with the rule $\lambda=19r_c+P$.

## Hints

1. When a curved step sweeps an area $dS$, its length changes by $\kappa\,dS$, where $\kappa$ is its curvature.
2. Describe the arm by its polar angle $\varphi(r)$ and use $\psi=r\varphi'$, the tangent of the angle between the step and the radius.
3. The problem contains two lengths, $r_c$ and $P$. What does that say about $\lambda(r_c,P)$?
4. A tangent to the plot gives two numbers, and there are two unknowns. Look for a combination of the two that depends on $P/r_c$ alone.

## Solution

### (a) Step law

Let the step advance over an area $dS$. This adds $dS/s$ formula units and gains $\Delta\mu\,dS/s$, while the longer step costs $\gamma\kappa\,dS$. The net gain per formula unit is

$$\Delta\mu-\gamma s\kappa=\Delta\mu\,(1-r_c\kappa),\qquad r_c=\frac{\gamma s}{\Delta\mu}=\gamma s x .$$

A circular layer of radius $r_c$ therefore neither grows nor shrinks. For a net gain small compared with $kT$, the speed is proportional to it:

$$v=v_0(1-r_c\kappa),$$

where $v_0$ is the speed of a straight step.

### (b) The steady spiral

From here to the end of (b), lengths are in units of $r_c$ and speeds in units of $v_0$. The arm turns rigidly at angular rate $\omega$. Measure $\varphi$ against the sense of rotation, so that a trailing arm has $\varphi'>0$ and moves outward.

Let $\beta$ be the angle between step and radius, $\tan\beta=\psi=r\varphi'$. The tangent points along $\varphi+\beta$, and the arc length is $d\ell=\sqrt{1+\psi^2}\,dr$. Since $\beta'=\psi'/(1+\psi^2)$ and $\varphi'=\psi/r$,

$$\kappa=\frac{d(\varphi+\beta)}{d\ell}=\frac{\psi'}{(1+\psi^2)^{3/2}}+\frac{\psi}{r\sqrt{1+\psi^2}} .$$

Far out the arm is nearly a circle and $\kappa\to1/r>0$, the sign that slows an outward-moving step, as required.

Rotation carries each point sideways at speed $\omega r$. The normal to the step makes the angle $\beta$ with that direction, so the normal speed is $\omega r\cos\beta=\omega r/\sqrt{1+\psi^2}$. Setting this equal to $1-\kappa$ and multiplying by $(1+\psi^2)^{3/2}$ gives

$$\psi'=(1+\psi^2)^{3/2}-(1+\psi^2)\left(\omega r+\frac{\psi}{r}\right).\tag{1}$$

With equal wall energies, the rim exerts no force along itself on the step end. The line tension can then have no component along the rim, so the step meets it at a right angle:

$$\psi(R)=0 .$$

For the outer condition, divide (1) by $1+\psi^2$:

$$\frac{\psi'}{1+\psi^2}=\sqrt{1+\psi^2}-\omega r-\frac{\psi}{r}.\tag{2}$$

If $\psi$ grows like $\omega r$, the left side falls as $1/r^2$, the root is $\psi+O(1/r)$, and $\psi/r=\omega+O(1/r)$. Hence

$$\psi=\omega r+\omega+O(1/r),\qquad \varphi'=\frac{\psi}{r}\to\omega .$$

Successive turns differ by $2\pi$ in $\varphi$, so the far spacing is $2\pi/\omega$. At large but finite $r$ the local spacing $2\pi/\varphi'$ is smaller by the leading relative amount $r_c/r$; close to the source this estimate does not apply.

Equation (1) is of first order but has a condition at each end, so it fixes $\omega$ for given $R$. It is best integrated inward. Near the outer solution the bracket formed by the right side of (2) is small, and a small deviation $\epsilon$ in $\psi$ obeys

$$\epsilon'\simeq(1+\psi^2)\left[\frac{\psi}{\sqrt{1+\psi^2}}-\frac1r\right]\epsilon .$$

The factor is positive far out, so errors shrink on the way in. One chooses $\omega$, integrates inward, and notes the radius at which $\psi$ reaches zero. That radius is the $R$ belonging to this $\omega$.

Restoring units, with $\rho=P/r_c$,

$$\lambda=r_c\,F(\rho),\tag{3}$$

where $F$ is the computed value of $2\pi/\omega$. For a point source $\omega=0.33096$ and $F(0)=18.985$, which is the origin of the number 19.

### (c) Meaning of slope and intercept

The plot has $x=1/\Delta\mu$ on the horizontal axis, and $r_c=\gamma s x$ is proportional to it. Differentiate (3) at fixed $P$, using $d\rho/dr_c=-\rho/r_c$:

$$\frac{\partial\lambda}{\partial r_c}=F+r_cF'\left(-\frac{\rho}{r_c}\right)=F-\rho F' .$$

The slope of the tangent is therefore

$$m=\frac{d\lambda}{dx}=A(\rho)\,\gamma s,\qquad A=F-\rho F' .$$

The tangent meets the vertical axis at

$$I=\lambda-mx=r_cF-r_c(F-\rho F')=r_c\rho F'=B(\rho)\,P,\qquad B=F' .$$

So the slope does measure line tension and the intercept does measure perimeter, but each carries a factor that depends on $\rho$. The rule $\lambda=19r_c+P$ sets $A=19$ and $B=1$. Neither factor needs to be guessed, because the fraction

$$q=\frac{I}{\lambda}=\frac{\rho F'}{F}$$

is known from the plot and depends on $\rho$ alone. The inward integration gives

| $\rho$ | $F$ | $A$ | $B$ | $q$ |
|---|---|---|---|---|
| 2 | 19.47 | 18.56 | 0.453 | 0.047 |
| 5 | 21.46 | 17.35 | 0.822 | 0.191 |
| 10 | 26.19 | 15.95 | 1.023 | 0.391 |
| 15 | 31.46 | 15.33 | 1.076 | 0.513 |
| 20 | 36.88 | 15.07 | 1.090 | 0.591 |
| 30 | 47.81 | 15.04 | 1.092 | 0.685 |
| 50 | 69.54 | 15.54 | 1.080 | 0.777 |

The fraction $q$ rises down the table, so a measured $q$ in this range selects one $\rho$.

### (d) Extraction

The five points look straight. A least-squares line has slope 0.6667 nm eV and intercept 86.96 nm, and misses no point by more than 0.08 nm. These figures, and those of the tangent below, come from the unrounded spacings. The rounded table gives 0.6669 nm eV and 86.94 nm, so the fourth digit of the slope is not secure. The extracted $\gamma$ and $P$ change by less than 0.1%. Read by the rule, it gives

$$\gamma=\frac{0.6667}{18.985\times0.044}=0.798\ \text{eV/nm},\qquad P=86.96\ \text{nm}.$$

For the corrected reading, take the tangent at $x=100$ eV⁻¹ from a parabola fitted to the data. It has $\lambda=153.56$ nm and $m=0.6667$ nm eV, so

$$I=153.56-0.6667\times100=86.89\ \text{nm},\qquad q=\frac{86.89}{153.56}=0.5658 .$$

This lies between the rows $\rho=15$ and $\rho=20$. The full curve gives $\rho=18.15$, $A=15.138$ and $B=1.087$. Then

$$\gamma=\frac{0.6667}{15.138\times0.044}=1.00\ \text{eV/nm}=160\ \text{pJ/m},$$

$$P=\frac{86.89}{1.087}=79.9\ \text{nm}.$$

The values used to generate the data were $\gamma=1$ eV/nm and $P=80$ nm. The rule is 20% low in the tension and 9% high in the perimeter, relative to these inputs.

The straightness of the plot gives no warning of this. Over the data $r_c$ runs from 3.08 to 5.72 nm, so $\rho$ runs from 26 down to 14. In this region $A$ is close to its smallest tabulated value: its entries at $\rho=15$, 20 and 30 differ by only 2%. The slope is then almost constant, but at about $15\gamma s$ and not at $19\gamma s$.

The recovery also tests the turning rate found for the steady spiral, since the data came from motion in time. At the five driving forces, simulated and eigenvalue spacings differ by at most 0.01%. Both use the same step law and rim condition, so this agreement says nothing about whether a real crystal obeys them.

Measurement error matters more. If the slope is raised by 1% with the middle spacing held fixed, the extracted tension rises by 0.9% and the perimeter falls by 0.7%. A slope this good needs accurate spacings: with these five points, independent errors of 1% in the spacings give an error of about 5% in the slope.

The position of the measured turns also matters, because the data are far spacings. At $x=100$ eV⁻¹ the gaps between turns 1 and 2, 2 and 3, and 3 and 4 are 1.3%, 0.9% and 0.7% below the far value. Read with the same $F$, these three gaps give tensions of 0.96, 0.98 and 0.98 eV/nm, while the perimeter stays within 0.3 nm of 80 nm.

### How the model stands beside a real crystal

The area $s$ and the height $h=0.52$ nm are those of a full-cell step on the basal plane of GaN, and the temperature is taken as 1300 K. The tension, the driving forces and the source size are round choices, not measured values. The GaN cell contains two bilayers along the axis normal to this plane; if the full step splits into two half-height steps, the source has two arms and the single-arm analysis does not apply. The following estimates are for $\Delta\mu=10$ meV, $r_c=4.4$ nm and $R=12.7$ nm.

- **Wall energy.** If the wall on the raised side costs $\Delta w$ more per unit rim length than on the lower side, force balance along the rim gives $\sin\beta(R)=-\Delta w/\gamma$. For $\Delta w=+0.2\gamma$ the spacing rises by 7.6%; for $-0.2\gamma$ it falls by 8.9%. Read with the neutral-rim $F$, such data give $\gamma=1.09$ eV/nm and $P=85$ nm in the first case, and $\gamma=0.91$ eV/nm and $P=73$ nm in the second. In the second case the simple rule happens to give $P=79.8$ nm, so the accuracy of part (d) depends on knowing the contact angle. An inclusion has no reason to be neutral, and for this choice of $\Delta w$ the shift is the largest of the spacing shifts computed here. A hollow core can lie outside the model altogether: each new layer adds wall of height $h$, so a wall energy of 1 J/m² would give $\Delta w\approx3.2\gamma$, and the force balance has no solution once $\Delta w>\gamma$.
- **Diffusion between steps.** Suppose adatoms desorb after a diffusion length $x_s$ and steps absorb them perfectly. The scaled supersaturation $u$ obeys $x_s^2u''=u-1$ with $u=0$ at the steps, so $u=1-\cosh[(y-\lambda/2)/x_s]/\cosh(\lambda/2x_s)$, with $y$ the distance from one step. The flux into a step, $\propto u'(0)$, is $\tanh(\lambda/2x_s)$ times the flux into an isolated step. This factor is 0.999 for $x_s=20$ nm and 0.911 for 50 nm. It describes only the speed of a straight train. Overlap can also change the spacing of the spiral, which is not computed here.
- **Elastic energy.** The shear strain $h/2\pi r$ around the dislocation stores the energy density $Gh^2/8\pi^2r^2$. With a rough modulus $G=100$ GPa and a volume $sh$ per formula unit, this is 0.30 meV at the rim, or 3% of $\Delta\mu$. Subtracted from the driving force as a term falling like $1/r^2$, with no relaxation at the surface, it raises the spacing by 2.1% and the extracted tension by 5%.
- **Exponential kinetics.** Here $kT=112$ meV. Replacing the linear law by $v\propto e^{\Delta\mu/kT}-e^{\gamma s\kappa/kT}$ lowers the spacing by 1.3%. The extracted perimeter falls to 77.9 nm, and the tension changes by less than 0.5%.
- **Anisotropy.** For $\gamma(\theta)=\gamma_0(1+0.01\cos6\theta)$ the stiffness $\gamma+\gamma''$ varies by ±35%, because two derivatives bring down a factor 36. With the rim contact kept perpendicular, the spacing changes by −0.14%. The proper balance on a neutral rim is $\gamma\sin\beta+\gamma'\cos\beta=0$, which gives −0.18%, and −0.8% for an amplitude of 0.02. At an amplitude of $1/35$ the stiffness reaches zero and the smooth-step law fails. Polygonal spirals and a direction-dependent $v_0$ lie outside this model.

A source that is not circular needs its own function $F$. The homogeneity argument of part (c) still holds if its shape is fixed and $P$ sets its size.

## Variation 1: a very large source

*How does the plot approach the vertical axis, where $r_c\ll R$?*

Use units of $r_c$ again. Near the rim put $r=R+y$ and $\omega R=1-\delta$, with $\beta$, $\delta$ and $y/R$ small. The left side of (2) is $\beta'$, and on the right $\sqrt{1+\psi^2}\simeq1+\beta^2/2$ and $\omega r\simeq1-\delta+y/R$. Hence

$$\beta'=\tfrac12\beta^2+\delta-\frac{y}{R}.$$

The terms balance for $y\sim R^{1/3}$, $\beta\sim R^{-1/3}$ and $\delta\sim R^{-2/3}$. The neglected $\psi/r\sim R^{-4/3}$ is then smaller than those kept by a factor $R^{-2/3}$.

Put $\beta=-2u'/u$. Then $\beta'=-2u''/u+2u'^2/u^2$, and the last term cancels $\beta^2/2$, leaving

$$u''=\tfrac12\left(\frac yR-\delta\right)u .$$

With $z=(2R)^{-1/3}(y-\delta R)$ this is Airy's equation, $d^2u/dz^2=zu$. The arm must trail, $\beta>0$, which selects the decaying solution $u=\mathrm{Ai}(z)$. The rim condition is $\mathrm{Ai}'(z)=0$ at $y=0$. It must be the first zero, $a'=-1.0188$, because a later one would put a zero of $u$, and so an infinite $\beta$, outside the rim. Thus $\delta R\,(2R)^{-1/3}=|a'|$, or $\delta=2^{1/3}|a'|R^{-2/3}$. Since $\lambda=2\pi R/(1-\delta)$, restoring units gives

$$\lambda\simeq P\left[1+1.284\left(\frac{r_c}{R}\right)^{2/3}\right].$$

The full equation gives the coefficient as 1.306 at $R/r_c=300$ and 1.288 at 3000, approaching the limit.

The curve of this model does reach $P$ on the vertical axis, but with a slope that diverges as $r_c^{-1/3}$. On a real crystal the linear step law fails before that, since the axis stands for an unlimited driving force. A line drawn through data at finite $x$ misses this bend. Differentiating the result with respect to $P$ at fixed $r_c$ gives $B\simeq1+0.428(r_c/R)^{2/3}$, so the intercept of a tangent lies above $P$ in this limit.

## Variation 2: a very small source

*Can the perimeter still be read when $R\ll r_c$?*

Close to the centre $\psi$ and $r$ are small, and (1) becomes $\psi'=1-\psi/r$, or $(r\psi)'=r$. Its solution is

$$\psi=\frac r2+\frac ar .$$

A point source has $a=0$. A rim requires $\psi(R)=0$, so $a=-R^2/2$. This is a small disturbance of the point-source solution, and to first order it shifts $\omega$ in proportion to $a$, hence to $R^2$. Therefore

$$F\simeq F(0)+C\rho^2,\qquad A\simeq F(0)-C\rho^2,\qquad B\simeq2C\rho,$$

with $C$ a constant. In the full solution, doubling $R/r_c$ from 0.1 to 0.2 multiplies the excess spacing by 3.88, close to 4.

The intercept $BP\simeq2CP^2/r_c$ now falls well below $P$. At $\rho=2$ the table gives $F=19.47$, an excess of 0.48 over the point source, where the rule would add 2. The slope is then close to $19\gamma s$ and gives a good tension, but the perimeter is nearly invisible: at $\rho=2$ the intercept is under 5% of the spacing, so an error of 1% in the slope changes the intercept by about 20%. To measure the perimeter, $\Delta\mu$ should be raised until $r_c$ is well below $P$, as long as the linear step law still holds. The turns move closer together as $\Delta\mu$ rises, so where adatom diffusion matters $\lambda$ must also stay several times the diffusion length $x_s$.

The numerical output below lists most, but not all, of the computed values quoted above. It leaves out the gaps between the first turns, the tensions and perimeters extracted with the neglected effects included, the spacing shift from elastic energy, and the anisotropy shifts for the proper rim balance.

## Calculated quantities

```
point source: omega r_c/v0 = 0.33096, spacing/r_c = 18.985
small source: excess ratio on doubling R = 3.879
large source: Airy coefficient = 1.2836
  from solver at R/r_c = 300: 1.3058, 3000: 1.2883
rho = P/r_c,  F,  A,  B,  intercept fraction (no units)
    2   19.466   18.561  0.4527  0.0465
    5   21.457   17.348  0.8217  0.1915
   10   26.185   15.953  1.0232  0.3908
   15   31.459   15.325  1.0756  0.5128
   20   36.882   15.074  1.0904  0.5913
   30   47.810   15.039  1.0924  0.6854
   50   69.538   15.536  1.0800  0.7766
input tension = 1.000 eV/nm, area s = 0.044 nm^2
input perimeter = 80.0 nm, radius = 12.73 nm
step height = 0.52 nm, temperature = 1300 K
1/dmu (1/eV), dmu (meV), r_c (nm), simulated, eigenvalue spacing (nm)
     70   14.29   3.08   133.69   133.70
     85   11.76   3.74   143.60   143.61
    100   10.00   4.40   153.56   153.57
    115    8.70   5.06   163.59   163.60
    130    7.69   5.72   173.71   173.72
largest simulation/eigenvalue mismatch = 0.010 %
spacing shift, mesh 0.10 against 0.05 r_c = -0.019 %
straight line: slope = 0.6667 nm eV
straight line: intercept = 86.96 nm
straight line: largest residual = 0.075 nm
usual rule: tension = 0.798 eV/nm
usual rule: perimeter = 86.96 nm
tangent at middle: spacing = 153.56 nm
tangent: slope = 0.6667 nm eV, intercept = 86.89 nm
tangent: intercept fraction = 0.5658
corrected: rho = 18.15 (input 18.18)
corrected: A = 15.138, B = 1.0870
corrected tension = 1.001 eV/nm = 160.4 pJ/m
corrected perimeter = 79.94 nm
slope +1 %: tension +0.92 %, perimeter -0.70 %
kT = 112.0 meV, middle dmu/kT = 0.0893
exponential kinetics: spacing shift = -1.29 %
wall energy +0.2 tension: spacing shift = +7.57 %
wall energy -0.2 tension: spacing shift = -8.89 %
sixfold tension amplitude 1 %: stiffness +-35 %, spacing shift -0.14 %
diffusion length 20 nm: train speed factor = 0.999
diffusion length 50 nm: train speed factor = 0.911
elastic energy at rim = 0.302 meV per formula unit
  for modulus 100 GPa; share of middle dmu = 3.02 %
```
